# Subthreshold off-current of a transistor heated from 300 to 360 K: verification in Python

```python
# Result under test: the off-current of a transistor in weak inversion,
#   I_off(T) = I_0 exp(-q Vth(T) / (n k T)),  Vth(T) = V0 - a (T - T1),
# grows between T1 and T2 by exp[(Ea/k)(1/T1 - 1/T2)], Ea = q (V0 + a T1)/n.
# V0: threshold at T1; a: size of its negative temperature coefficient;
# n: ideality; I_0: prefactor, held constant.
# Independent road: surface-potential solution of a long-channel silicon
# transistor, with inversion charge integrated along the channel.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve

q, k, hbar, m0 = const.e, const.k, const.hbar, const.m_e
kq = k / q                                   # V/K
T1, T2 = 300.0, 360.0
V0, a, n = 0.35, 1.0e-3, 1.3


def log_current(T, threshold=V0, coefficient=a, ideality=n):
    """ln(I_off/I_0) straight from the exponential law."""
    return -(threshold - coefficient * (T - T1)) / (ideality * kq * T)


def log_ratio(**changes):
    return log_current(T2, **changes) - log_current(T1, **changes)


# ---- closed formulas against the direct law ----
inverse_gap = 1 / T1 - 1 / T2
Ea = (V0 + a * T1) / n                       # eV
ln_R = log_ratio()
R = np.exp(ln_R)
assert abs(ln_R - Ea / kq * inverse_gap) < 1e-10
rates = []
for T in (T1, T2):
    slope = (log_current(T + 0.01) - log_current(T - 0.01)) / 0.02
    rates.append(Ea / (kq * T**2))
    assert abs(slope / rates[-1] - 1) < 1e-6
heat_first = np.exp(V0 * inverse_gap / (n * kq))
shift_last = np.exp(a * (T2 - T1) / (n * kq * T2))
shift_first = np.exp(a * (T2 - T1) / (n * kq * T1))
heat_last = np.exp((V0 - a * (T2 - T1)) * inverse_gap / (n * kq))
assert abs(heat_first / np.exp(log_ratio(coefficient=0.0)) - 1) < 1e-10
assert abs(heat_first * shift_last / R - 1) < 1e-10
assert abs(shift_first * heat_last / R - 1) < 1e-10
linear_guess = np.exp(rates[0] * (T2 - T1))
assert linear_guess > R

# ---- silicon transistor, SI units; rough typical material parameters ----
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
Na = 3e23                                    # acceptors, m^-3
mobility_300 = 0.03                          # m^2/(V s)
criterion = 1e-8                             # A, threshold current at W/L = 1
Vds = 1.0
nodes, weights = np.polynomial.legendre.leggauss(100)
channel_V = 0.5 * Vds * (nodes + 1)
channel_w = 0.5 * Vds * weights


def gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


def intrinsic(T):
    boltz = np.exp(-gap(T) / (2 * kq * T) + gap(300.0) / (2 * kq * 300))
    return 1e16 * (T / 300)**1.5 * boltz     # m^-3


def mobility(T):
    return mobility_300 * (T / 300)**-1.5


def body(T, implant, tox):
    """Fermi potential, flat-band voltage, Cox and body factor.

    The gate is n+ polysilicon; implant is the flat-band shift (V) made by
    a sheet of ionised acceptors at the interface, independent of T.
    """
    phi_f = kq * T * np.log(Na / intrinsic(T))
    cox = eps_ox / tox
    v_fb = -gap(T) / 2 - phi_f + implant
    return phi_f, v_fb, cox, np.sqrt(2 * q * eps_si * Na) / cox


def drain_current(Vg, T, implant, tox):
    """Mobility times the integral of inversion charge over channel V."""
    vt = kq * T
    phi_f, v_fb, cox, gamma = body(T, implant, tox)
    low = np.full_like(channel_V, 2 * vt)
    high = np.full_like(channel_V, Vg - v_fb)
    for _ in range(60):
        psi = 0.5 * (low + high)
        electrons = vt * np.exp((psi - 2 * phi_f - channel_V) / vt)
        excess = psi + gamma * np.sqrt(psi - vt + electrons) - (Vg - v_fb)
        low = np.where(excess < 0, psi, low)
        high = np.where(excess < 0, high, psi)
    psi = 0.5 * (low + high)
    electrons = vt * np.exp((psi - 2 * phi_f - channel_V) / vt)
    root_sum = np.sqrt(psi - vt + electrons) + np.sqrt(psi - vt)
    charge = gamma * cox * electrons / root_sum
    return mobility(T) * np.sum(channel_w * charge)


def local_ideality(Vg, T, implant, tox):
    h = 0.005
    up = np.log(drain_current(Vg + h, T, implant, tox))
    down = np.log(drain_current(Vg - h, T, implant, tox))
    return 2 * h / (kq * T * (up - down))


def find_threshold(T, implant, tox):
    return brentq(
        lambda v: np.log(drain_current(v, T, implant, tox) / criterion),
        0.05, 0.8)


def mismatch(x):
    implant, tox = x[0], x[1] * 1e-9
    return [np.log(drain_current(V0, T1, implant, tox) / criterion),
            local_ideality(V0 / 2, T1, implant, tox) - n]


solution, _, status, message = fsolve(mismatch, [0.08, 5.0], epsfcn=1e-8,
                                      full_output=True)
assert np.max(np.abs(mismatch(solution))) < 1e-6, message
implant, tox = solution[0], solution[1] * 1e-9
dose = implant * eps_ox / (tox * q)          # m^-2

Vth1 = find_threshold(T1, implant, tox)
Vth2 = find_threshold(T2, implant, tox)
a_dev = (Vth1 - Vth2) / (T2 - T1)
n2 = local_ideality(Vth2 / 2, T2, implant, tox)
Ioff1 = drain_current(0.0, T1, implant, tox)
Ioff2 = drain_current(0.0, T2, implant, tox)
ln_device = np.log(Ioff2 / Ioff1)
ln_fixed_n = log_ratio(threshold=Vth1, coefficient=a_dev)
ln_own_n = Vth1 / (n * kq * T1) - Vth2 / (n2 * kq * T2)
assert 0.7e-3 < a_dev < 1.5e-3
assert abs(ln_device - ln_fixed_n) < 0.15    # n drifts by a few percent
assert abs(ln_device - ln_own_n) < 0.05
assert abs(ln_device - ln_own_n) < abs(ln_device - ln_fixed_n)

# Arrhenius form against a straight line in T, at the middle temperature
Tm = 330.0
ln_mid = np.log(drain_current(0.0, Tm, implant, tox) / Ioff1)
ln_mid_arrhenius = ln_device * (1 / T1 - 1 / Tm) / inverse_gap
ln_mid_linear = ln_device * (Tm - T1) / (T2 - T1)
assert abs(ln_mid - ln_mid_arrhenius) < 0.03
assert abs(ln_mid - ln_mid_linear) > 0.08

# prefactor when threshold means surface potential = 2 phi_f
prefactor, estimate = [], []
for T in (T1, T2):
    phi_f, v_fb, cox, gamma = body(T, implant, tox)
    v_surface = v_fb + 2 * phi_f + gamma * np.sqrt(2 * phi_f)
    prefactor.append(drain_current(v_surface, T, implant, tox))
    c_dep = gamma * cox / (2 * np.sqrt(2 * phi_f))
    estimate.append(mobility(T) * c_dep * (kq * T)**2)
pre_ratio = prefactor[1] / prefactor[0]
assert abs(pre_ratio / (estimate[1] / estimate[0]) - 1) < 0.03

# ---- sizes of neglected effects for this device ----
R_barrier = np.exp(log_ratio(threshold=V0 - 0.05))
R_n = np.exp(V0 / (n * kq * T1) - (V0 - a * (T2 - T1)) / (n2 * kq * T2))
area, lifetime = 0.15e-12, 1e-6              # drain junction m^2; s
phi_f1 = body(T1, implant, tox)[0]
junction_V = Vds + gap(T1) / 2 + phi_f1
width = np.sqrt(2 * eps_si * junction_V / (q * Na))
peak_field = 2 * junction_V / width
generation = [q * intrinsic(T) * width * area / (2 * lifetime)
              for T in (T1, T2)]
gen_share = [generation[0] / Ioff1, generation[1] / Ioff2]
# two-band tunnelling at the peak field, phonon need ignored: an overestimate
mr, Eg = 0.15 * m0, gap(T1) * q
B_band = np.pi * np.sqrt(mr) * Eg**1.5 / (2 * np.sqrt(2) * q * hbar)
J_band = (np.sqrt(2 * mr) * q**3 * peak_field * Vds
          / (4 * np.pi**3 * hbar**2 * np.sqrt(Eg)) * np.exp(-B_band / peak_field))
band_share = J_band * area / Ioff1
# oxide tunnelling under the full drain-gate voltage
barrier, m_ox, ox_field = 3.1, 0.42 * m0, Vds / tox
B_ox = 4 * np.sqrt(2 * m_ox) * (barrier * q)**1.5 / (3 * q * hbar)
action = B_ox / ox_field * (1 - (1 - Vds / barrier)**1.5)
J_ox = q**2 * ox_field**2 / (16 * np.pi**2 * hbar * barrier) * np.exp(-action)
ox_share = J_ox * area / Ioff1
Nc = 2 * (1.09 * m0 * k * T1 / (2 * np.pi * hbar**2))**1.5
surface_field = np.sqrt(2 * q * Na * 2 * phi_f1 / eps_si)
E_sub = ((hbar**2 / (2 * 0.92 * m0))**(1 / 3)
         * (9 * np.pi * q * surface_field / 8)**(2 / 3)) / q
assert max(gen_share) < 0.01, gen_share
assert band_share < 0.1, band_share
assert ox_share < 1e-3, ox_share
assert Na / Nc < 0.1

print(f"temperatures: {T1:.0f} and {T2:.0f} K")
print(f"threshold at 300 K: {V0:.3f} V; at 360 K: {V0 - a*(T2-T1):.3f} V")
print(f"temperature coefficient: {-a*1e3:.1f} mV/K; ideality: {n:.2f}")
print(f"kT/q: {kq*T1*1e3:.3f} and {kq*T2*1e3:.3f} mV")
print(f"n kT/q: {n*kq*T1*1e3:.3f} and {n*kq*T2*1e3:.3f} mV")
print(f"swing: {n*kq*T1*np.log(10)*1e3:.2f} and "
      f"{n*kq*T2*np.log(10)*1e3:.2f} mV/decade")
print(f"exponents Vth/(n kT/q): {-log_current(T1):.4f} and "
      f"{-log_current(T2):.4f}")
print(f"ln of current ratio: {ln_R:.4f}; decades: {ln_R/np.log(10):.3f}")
print(f"OFF-CURRENT RATIO 360 K / 300 K: {R:.2f}")
print(f"added current / initial current: {R-1:.2f}")
print(f"threshold extrapolated to 0 K: {V0+a*T1:.3f} V")
print(f"activation energy: {Ea:.4f} eV; Ea/k: {Ea/kq:.1f} K")
print(f"1/T1 - 1/T2: {inverse_gap:.4e} 1/K")
print(f"heat first: factor {heat_first:.3f}, then shift: {shift_last:.3f}")
print(f"shift first: factor {shift_first:.3f}, then heat: {heat_last:.3f}")
print(f"d ln I/dT at 300 and 360 K: {rates[0]:.4f} and {rates[1]:.4f} 1/K")
print(f"ratio if the 300 K rate is extended over 60 K: {linear_guess:.1f}")
print("-- silicon device model, W/L = 1 --")
print(f"doping: {Na*1e-6:.2e} cm^-3; oxide: {tox*1e9:.2f} nm")
print(f"implant shift: {implant*1e3:.1f} mV; dose: {dose*1e-4:.2e} cm^-2")
print(f"drain bias: {Vds:.1f} V; criterion current: {criterion*1e9:.0f} nA")
print(f"mobility at 300 K: {mobility_300*1e4:.0f} cm2/Vs, as T^-1.5")
print(f"device threshold: {Vth1:.4f} and {Vth2:.4f} V")
print(f"device temperature coefficient: {-a_dev*1e3:.3f} mV/K")
print(f"device ideality at 300 and 360 K: {n:.3f} and {n2:.3f}")
print(f"device off-current: {Ioff1:.2e} and {Ioff2:.2e} A")
print(f"device ratio, computed: {np.exp(ln_device):.2f}")
print(f"law with device shift, fixed n: {np.exp(ln_fixed_n):.2f}")
print(f"law with device shift, own n at 360 K: {np.exp(ln_own_n):.2f}")
print(f"ln I(330 K)/I(300 K): device {ln_mid:.3f}, "
      f"Arrhenius {ln_mid_arrhenius:.3f}, linear {ln_mid_linear:.3f}")
print("-- neglected effects --")
print(f"prefactor ratio, surface-potential threshold: {pre_ratio:.3f}")
print(f"exercise ratio with that prefactor: {R*pre_ratio:.1f}")
print(f"exercise ratio with device n at 360 K: {R_n:.1f}")
print(f"exercise ratio with 50 mV barrier lowering: {R_barrier:.1f}")
print(f"junction area: {area*1e12:.2f} um2; lifetime: {lifetime*1e6:.0f} us")
print(f"junction generation / off-current, 300 and 360 K: "
      f"{gen_share[0]:.1e} and {gen_share[1]:.1e}")
print(f"peak junction field: {peak_field*1e-8:.2f} MV/cm")
print(f"band-to-band tunnelling / off-current, 300 K: {band_share:.1e}")
print(f"oxide tunnelling / off-current, 300 K: {ox_share:.1e}")
print(f"degeneracy measure Na/Nc at 300 K: {Na/Nc:.3f}")
print(f"lowest subband energy at threshold: {E_sub*1e3:.0f} meV")
print("all assertions hold")
```

Output:

```
temperatures: 300 and 360 K
threshold at 300 K: 0.350 V; at 360 K: 0.290 V
temperature coefficient: -1.0 mV/K; ideality: 1.30
kT/q: 25.852 and 31.022 mV
n kT/q: 33.608 and 40.329 mV
swing: 77.38 and 92.86 mV/decade
exponents Vth/(n kT/q): 10.4143 and 7.1908
ln of current ratio: 3.2235; decades: 1.400
OFF-CURRENT RATIO 360 K / 300 K: 25.12
added current / initial current: 24.12
threshold extrapolated to 0 K: 0.650 V
activation energy: 0.5000 eV; Ea/k: 5802.3 K
1/T1 - 1/T2: 5.5556e-04 1/K
heat first: factor 5.673, then shift: 4.427
shift first: factor 5.961, then heat: 4.213
d ln I/dT at 300 and 360 K: 0.0645 and 0.0448 1/K
ratio if the 300 K rate is extended over 60 K: 47.9
-- silicon device model, W/L = 1 --
doping: 3.00e+17 cm^-3; oxide: 5.03 nm
implant shift: 79.4 mV; dose: 3.40e+11 cm^-2
drain bias: 1.0 V; criterion current: 10 nA
mobility at 300 K: 300 cm2/Vs, as T^-1.5
device threshold: 0.3500 and 0.2820 V
device temperature coefficient: -1.133 mV/K
device ideality at 300 and 360 K: 1.300 and 1.324
device off-current: 3.12e-13 and 1.07e-11 A
device ratio, computed: 34.32
law with device shift, fixed n: 30.59
law with device shift, own n at 360 K: 34.73
ln I(330 K)/I(300 K): device 1.913, Arrhenius 1.929, linear 1.768
-- neglected effects --
prefactor ratio, surface-potential threshold: 1.156
exercise ratio with that prefactor: 29.0
exercise ratio with device n at 360 K: 28.6
exercise ratio with 50 mV barrier lowering: 19.6
junction area: 0.15 um2; lifetime: 1 us
junction generation / off-current, 300 and 360 K: 3.6e-05 and 6.7e-05
peak junction field: 0.43 MV/cm
band-to-band tunnelling / off-current, 300 K: 1.5e-08
oxide tunnelling / off-current, 300 K: 4.4e-14
degeneracy measure Na/Nc at 300 K: 0.011
lowest subband energy at threshold: 75 meV
all assertions hold
```
